# Coulomb enhancement of gain in a quantum well

The goal is the linear optical response of a pumped well in which electrons and holes attract each other. The Bloch equation for the interband polarisation gives an integral equation, a Padé formula for its solution, the position of the transparency point, and the factor two at the edge of an empty two-dimensional band. At each **Predict** prompt, write down your answer before reading on.

## 1. Premises and conventions

- One electron and one hole subband, labelled by the in-plane wave vector $\mathbf k$, occupy an area $A$. Spin adds a factor 2 to the total polarisation.
- The renormalised electron and hole energies are $E^e_k$ and $E^h_k$, with the gap included in $E^e_k$ and hole energies counted positive downward. The renormalised pair energy is $e_k=E^e_k+E^h_k$, and it rises with $k$.
- Each carrier type is in quasi-equilibrium at temperature $T$, with $f^{e}_k=1/(1+e^{(E^e_k-F_e)/k_BT})$ and likewise $f^h_k$. The quasi-Fermi separation is $\Delta F=F_e+F_h$.
- The dipole matrix element $d$ is real, positive and independent of $k$.
- The attraction enters through $V_{\mathbf k-\mathbf k'}>0$, a real, symmetric, statically screened potential that includes a factor $1/A$.
- Sums run up to a cut-off $k_{\max}$, unless the text removes it.
- The field is $\mathcal E e^{-i\omega t}$ plus its complex conjugate. With this sign of the exponent, a positive imaginary part of the response means absorption.

In the rotating-wave and screened Hartree–Fock approximations, with a constant dephasing energy $\Gamma>0$, the polarisation $p_k$ obeys

$$i\hbar\,\dot p_k=(e_k-i\Gamma)\,p_k-(1-f^e_k-f^h_k)\Big[d\,\mathcal E e^{-i\omega t}+\sum_{\mathbf k'}V_{\mathbf k-\mathbf k'}\,p_{k'}\Big].$$

The square bracket is the field that a pair at $\mathbf k$ feels: the light plus the polarisation of the other pairs.

## 2. Linearise

**Predict:** which quantities may be held fixed to first order in $\mathcal E$?

The light changes each occupation at the rate $(2/\hbar)\,\mathrm{Im}(B_k^*p_k)$, where $B_k$ is the square bracket above. Both factors are at least of first order in $\mathcal E$, so the occupations change at second order. The quantities that depend on the occupations, $e_k$ and $V$, are therefore fixed as well.

Insert $p_k=\chi_k\,\mathcal E e^{-i\omega t}$. The time derivative gives $\hbar\omega\chi_k$ on the left. With the shorthand $w_k=1-f^e_k-f^h_k$,

$$(e_k-\hbar\omega-i\Gamma)\,\chi_k=w_k\,U_k,\qquad U_k=d+\sum_{\mathbf k'}V_{\mathbf k-\mathbf k'}\,\chi_{k'} .$$

Averaging the field times the rate of change of the polarisation over a cycle gives the absorbed power per area, $4\omega|\mathcal E|^2a(\omega)$, with

$$a(\omega)=\frac dA\sum_{\mathbf k}\mathrm{Im}\,\chi_k .$$

Negative $a$ means gain. Without the Coulomb sum, $U_k=d$ and

$$\chi^0_k=\frac{d\,w_k}{e_k-\hbar\omega-i\Gamma}.$$

## 3. The Padé solution

Write $\chi_k=\chi^0_k\Lambda_k$, so that $\Lambda_k=U_k/d$. The definition of $U_k$ becomes

$$\Lambda_k=1+\sum_{\mathbf k'}V_{\mathbf k-\mathbf k'}\,\frac{w_{k'}}{e_{k'}-\hbar\omega-i\Gamma}\,\Lambda_{k'} .$$

**Predict:** does the occupation factor in the first Coulomb correction belong to $k$ or to $k'$?

Replace $V$ by $\lambda V$ and iterate once from $\Lambda_{k'}=1$. The result is $\Lambda_k=1+\lambda q_k+O(\lambda^2)$ with

$$q_k=\sum_{\mathbf k'}V_{\mathbf k-\mathbf k'}\,\frac{1-f^e_{k'}-f^h_{k'}}{e_{k'}-\hbar\omega-i\Gamma}.$$

The factor belongs to $k'$ and stands inside the sum, because it weights the pairs that act on the pair at $\mathbf k$.

Now look for a fraction $\alpha/(1+\beta\lambda)$ with the same first two terms. Its expansion is $\alpha-\alpha\beta\lambda+\dots$, so $\alpha=1$ and $\beta=-q_k$. At $\lambda=1$,

$$\boxed{\;\chi_k\simeq\frac{\chi^0_k}{1-q_k}\;}$$

**Predict:** for which potential does this fraction solve the integral equation?

If $V$ has the same value for all pairs of wave vectors, $q_k=q$ does not depend on $k$. Then $\Lambda=1/(1-q)$ satisfies $\Lambda=1+q\Lambda$, and the Padé form is the solution. For other potentials, the construction guarantees agreement through first order in $V$.

## 4. Where is the well transparent?

First take the full integral equation. Since $d=U_k^*-\sum_{\mathbf k'}V_{\mathbf k-\mathbf k'}\chi_{k'}^*$,

$$d\sum_{\mathbf k}\chi_k=\sum_{\mathbf k}U_k^*\chi_k-\sum_{\mathbf k,\mathbf k'}\chi_{k'}^*V_{\mathbf k-\mathbf k'}\chi_k .$$

**Predict:** what is the imaginary part of the double sum?

Complex conjugation followed by exchange of the labels $\mathbf k$ and $\mathbf k'$ returns the same double sum, because $V$ is real and symmetric. The double sum is real and drops out of $a$. Inserting $\chi_k=w_kU_k/(e_k-\hbar\omega-i\Gamma)$ in the first term gives

$$a(\omega)=\frac1A\sum_{\mathbf k}|U_k|^2\,w_k\,\frac{\Gamma}{(e_k-\hbar\omega)^2+\Gamma^2}.$$

Let $\hbar\omega$ lie inside the band, and let $U_k$ tend to a bounded, continuous function of $k$ as $\Gamma\to0^+$. The Lorentzian then becomes $\pi\delta(e_k-\hbar\omega)$:

$$a(\omega)\to\frac{\pi}{A}\sum_{\mathbf k}|U_k|^2\,w_k\,\delta(e_k-\hbar\omega).$$

The free-carrier result has $d^2$ in place of $|U_k|^2$. The Coulomb factor is therefore $|U_k/d|^2$ at the resonant $k$, and it cannot change a gain into an absorption.

The sign rests with $w_k$. Put $x_e=(E^e_k-F_e)/k_BT$ and $x_h=(E^h_k-F_h)/k_BT$. Over a common denominator,

$$w_k=\frac{e^{x_e+x_h}-1}{(1+e^{x_e})(1+e^{x_h})}=f^e_kf^h_k\left[e^{(e_k-\Delta F)/k_BT}-1\right].$$

At resonance $e_k=\hbar\omega$. Below $\hbar\omega=\Delta F$ the factor $w_k$ is negative, above it is positive, and transparency stays at

$$\boxed{\;\hbar\omega=\Delta F\qquad(\Gamma\to0^+)\;}$$

provided $\Delta F$ lies inside the band and $U_k$ does not vanish at the resonances next to it.

**Predict:** does the Padé form keep this zero?

Set $\hbar\omega=\Delta F$. The ratio

$$\frac{w_k}{e_k-\Delta F}=f^e_kf^h_k\,\frac{e^{(e_k-\Delta F)/k_BT}-1}{e_k-\Delta F}$$

is real, and at $e_k=\Delta F$ it has the finite limit $f^e_kf^h_k/k_BT$. With $\Gamma$ restored, it is multiplied by $(e_k-\Delta F)/(e_k-\Delta F-i\Gamma)$. This factor has modulus at most one and tends to one away from the resonance. For an integrable $V$, the limit may thus be taken under the sum, and $q_k$ becomes real. If $1-q_k$ stays away from zero, the Padé $\chi_k$ is real too, and $a(\Delta F)=0$.

## 5. The Padé sum in a plane

Take parabolic bands with a rigid gap shift, $e_k=E_g+\hbar^2k^2/2m_r$, where $1/m_r=1/m_e+1/m_h$. As a model of screening, let the in-plane attraction be

$$V(r)=\frac{e^2}{4\pi\varepsilon_0\varepsilon r}\,e^{-\kappa r},\qquad V_{\mathbf q}=\frac{e^2}{2\varepsilon_0\varepsilon A\sqrt{q^2+\kappa^2}} .$$

The second form follows from $\int_0^\infty e^{-\kappa r}J_0(qr)\,dr=1/\sqrt{q^2+\kappa^2}$.

Natural units are

$$a_B=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{m_re^2},\qquad E_R=\frac{\hbar^2}{2m_ra_B^2},$$

for which $e^2/(4\pi\varepsilon_0\varepsilon)=2E_Ra_B$. Define $s=ka_B$, $t=k'a_B$, $c=\kappa a_B$, $\delta=(\hbar\omega-E_g)/E_R$ and $g=\Gamma/E_R$.

**Predict:** which part of the sum depends on the angle between $\mathbf k$ and $\mathbf k'$?

Only $V$ does. Its angular average contains

$$M(s,t)=\int_0^{2\pi}\frac{d\theta}{2\pi}\frac1{\sqrt{s^2+t^2-2st\cos\theta+c^2}}=\frac{2}{\pi}\,\frac{K(m)}{\sqrt{(s+t)^2+c^2}},\qquad m=\frac{4st}{(s+t)^2+c^2},$$

where $K(m)=\int_0^{\pi/2}d\phi/\sqrt{1-m\sin^2\phi}$. With $\sum_{\mathbf k'}\to A\int d^2k'/(2\pi)^2$, the prefactors combine to 2:

$$q(s)=\int_0^{k_{\max}a_B}2t\,dt\;M(s,t)\,\frac{w(t)}{t^2-\delta-ig}.$$

For $g\to0^+$ the imaginary part is $\pi M(s,\sqrt\delta)\,w(\sqrt\delta)$. For a bare potential, $c=0$, the average $M$ diverges at $s=t$, so $q$ diverges at the resonant wave vector. The edge of the empty band with bare attraction is therefore treated with the full equation.

## 6. The edge of the empty band

Set $f^e=f^h=0$, so $w_k=1$, set $\kappa=0$, and remove the cut-off. Define $\chi(\mathbf r)=A^{-1}\sum_{\mathbf k}\chi_ke^{i\mathbf k\cdot\mathbf r}$.

**Predict:** what does the convolution with $V$ become in real space?

It becomes a product, while the constant $d$ becomes $d\,\delta(\mathbf r)$:

$$\Big[E_g-\frac{\hbar^2\nabla^2}{2m_r}-\frac{e^2}{4\pi\varepsilon_0\varepsilon r}-\hbar\omega-i\Gamma\Big]\chi(\mathbf r)=d\,\delta(\mathbf r).$$

Expand in the normalised eigenfunctions $\psi_n$ of the operator without $-\hbar\omega-i\Gamma$, with energies $E_n$. Since $a=d\,\mathrm{Im}\,\chi(0)$, the limit $\Gamma\to0^+$ gives

$$a(\omega)=\pi d^2\sum_n|\psi_n(0)|^2\,\delta(E_n-\hbar\omega).$$

States with angular momentum vanish at the origin, so the isotropic ones remain. With $r$ in units of $a_B$ and $E_n=E_g+E_Rs^2$, they satisfy

$$\psi''+\frac{\psi'}r+\Big(\frac2r+s^2\Big)\psi=0 .$$

Insert $\psi=e^{-isr}F(z)$ with $z=2isr$. The equation becomes Kummer's, $zF''+(1-z)F'-\big(\tfrac12+\tfrac is\big)F=0$. The regular solution with $\psi(0)=1$ is

$$\psi=e^{-isr}\,{}_1F_1\!\big(\tfrac12+\tfrac is;\,1;\,2isr\big).$$

The known large-argument form of ${}_1F_1$ gives two complex-conjugate terms, each of modulus $e^{-\pi/2s}/\big(\sqrt{2sr}\,|\Gamma_{\!f}(\tfrac12+\tfrac is)|\big)$, where $\Gamma_{\!f}$ is the gamma function. Their sum oscillates with twice that amplitude. Using $|\Gamma_{\!f}(\tfrac12+iy)|^2=\pi/\cosh\pi y$,

$$(\text{amplitude})^2=\frac{2}{\pi sr}\,e^{-\pi/s}\cosh\frac{\pi}{s}.$$

The free wave $J_0(sr)$ also equals one at the origin, and its squared amplitude is $2/(\pi sr)$.

**Predict:** how do these amplitudes fix the absorption ratio?

Enclose the system in a disc of radius $R$ and let $R\to\infty$. The norm is then set by the far region, in proportion to the squared amplitude. The Coulomb phase is $sr+s^{-1}\ln(2sr)$ plus a term independent of $r$, so its derivative with respect to $s$ is $R$ to leading order at the rim. The level spacing is that of free waves. Normalising both waves therefore leaves the inverse ratio of squared amplitudes:

$$S(s)=\frac{e^{\pi/s}}{\cosh(\pi/s)}=\frac{2}{1+e^{-2\pi/s}},\qquad s^2=\frac{\hbar\omega-E_g}{E_R}.$$

As $\hbar\omega\to E_g$ from above, the exponential vanishes and

$$\boxed{\;S\to2\;}$$

The empty two-dimensional edge absorption is doubled for the bare Coulomb attraction.

## 7. Illustration: an InGaAs/InP well at 300 K

Model the InGaAs well as a sheet of zero thickness embedded in InP. The field lines then run through InP, with static dielectric constant 12.34 (compiled value, Rakita 2019). The remaining material parameters are assumed: masses $m_e=$ 0.05 and $m_h=$ 0.1 free-electron masses, dephasing energy $\Gamma=$ 8 meV, screening length $1/\kappa=$ 5 nm and cut-off $k_{\max}=$ 1 nm$^{-1}$. These give $E_R=$ 2.98 meV and $a_B=$ 19.6 nm.

Let the sheet hold 1.5 × 10¹² cm$^{-2}$ electrons and as many holes. For a parabolic two-dimensional band with two spins, integration of the Fermi function gives

$$n=\frac{m_jk_BT}{\pi\hbar^2}\ln(1+e^{\eta_j}),\qquad \eta_j=\ln\!\big(e^{\pi\hbar^2n/m_jk_BT}-1\big),\quad j=e,h,$$

where $\eta_jk_BT$ is the quasi-Fermi energy measured from the renormalised band edge. Hence $\Delta F-E_g=(\eta_e+\eta_h)k_BT=$ 98.7 meV. This is the width of the gain window for $\Gamma\to0^+$.

**Predict:** does light 20 meV above the renormalised edge meet gain?

It lies inside the window, and the free-carrier integral with the assumed $\Gamma$ also gives gain. At the resonant wave vector, the Padé sum has real part 0.136 and imaginary part −0.290.

At this wave vector $e_k=\hbar\omega$, so $\chi^0_k=i\,d\,w_k/\Gamma$ is purely imaginary. The Padé form therefore multiplies $\mathrm{Im}\,\chi_k$ by

$$C=\mathrm{Re}\,\frac1{1-q}=\frac{1-\mathrm{Re}\,q}{(1-\mathrm{Re}\,q)^2+(\mathrm{Im}\,q)^2} .$$

This gives $C=$ 1.04: the resonant pairs of this model well contribute 1.04 times their free-carrier value to the gain.

For comparison, empty the sheet and remove the screening and the dephasing. At the same distance above its own edge, the absorption is then $S=$ 1.84 times the free-carrier value.